# Polariton blueshift and redshift from emitter saturation beyond leading Holstein-Primakoff order

## Definitions and conventions

$N$ identical two-level emitters of frequency $\omega_0$ couple with equal strength $g>0$ to one cavity mode of frequency $\omega_c$. With $\hbar=1$ and in the rotating-wave approximation,

$$H=\omega_c a^\dagger a+\omega_0\left(S_z+\tfrac N2\right)+g\,(a^\dagger S_-+aS_+).$$

Here $S_\pm$ and $S_z$ are sums over the emitters. Loss, disorder, vibrations, direct emitter interactions and further modes are left out.

The number of excitations $n$, photons plus excited emitters, is conserved. Energies are measured from $n\omega_0$, which leaves $\Delta\,a^\dagger a$ plus the coupling, with $\Delta=\omega_c-\omega_0$. Until detuning is introduced, $\Delta=0$. Define

$$\Omega=2g\sqrt N .$$

Let $|m\rangle$ be the normalized symmetric state with $m$ excited emitters, an equal sum over $\binom Nm$ configurations. Each configuration with $m-1$ excited emitters is reached by $S_-$ from $N-m+1$ configurations, so

$$S_-|m\rangle=(N-m+1)\sqrt{\binom N{m-1}\Big/\binom Nm}\;|m-1\rangle=\sqrt{m(N-m+1)}\,|m-1\rangle .$$

An oscillator would give $\sqrt{mN}$. The missing part is saturation: an excited emitter cannot absorb again.

## The simple case: one and two excitations

With one excitation, the photon state and $|m=1\rangle$ are coupled by $g\sqrt N=\Omega/2$. The levels are $\mp\Omega/2$, the lower (L) and upper (U) polariton, and $\Omega$ is their splitting.

With two excitations the basis is (two photons, $m=0$), (one photon, $m=1$), (no photon, $m=2$). The successive couplings are

$$\alpha=g\sqrt2\sqrt N=\frac{\Omega}{\sqrt2},\qquad \beta=g\sqrt{2(N-1)}=\frac{\Omega}{\sqrt2}\sqrt{1-\frac1N}.$$

The characteristic equation is $\lambda^3-(\alpha^2+\beta^2)\lambda=0$, hence

$$\lambda=0,\ \pm\Omega\sqrt{1-\frac1{2N}} .$$

Two independent lower polaritons would have energy $-\Omega$. The difference is

$$\Omega-\Omega\sqrt{1-\frac1{2N}}=\frac{\Omega}{4N}+\frac{\Omega}{32N^2}+\dots$$

To leading order in $1/N$, the second lower polariton costs $\Omega/(4N)$ more than the first, and the second upper one costs as much less. For $N=6$ the lowest level is $-\Omega\sqrt{11/12}=-0.9574\,\Omega$. For $N=1$ it is $-\Omega/\sqrt2$, as it must be for one emitter and two excitations, where the coupling is $g\sqrt2=\Omega/\sqrt2$. The root $\lambda=0$ must then be dropped: it belongs to the state $m=2$, which does not exist for one emitter.

## Any number of excitations: the expansion

Introduce a boson $b$ with $b|m\rangle=\sqrt m\,|m-1\rangle$. In the symmetric sector

$$S_-=\sqrt{N-b^\dagger b}\;b,\qquad S_z=b^\dagger b-\tfrac N2,$$

because the root acts on $|m-1\rangle$ and supplies $\sqrt{N-m+1}$. For $m\ll N$ it may be expanded:

$$S_-=\sqrt N\left[b-\frac{b^\dagger b\,b}{2N}-\frac{(b^\dagger b)^2b}{8N^2}-\dots\right].$$

The first term gives two coupled oscillators, $H_2=\frac\Omega2(a^\dagger b+b^\dagger a)$. The second has the prefactor $g\sqrt N/(2N)=\Omega/(4N)$:

$$V=-\frac{\Omega}{4N}\left(a^\dagger b^\dagger bb+b^\dagger b^\dagger ba\right).$$

The polariton operators at resonance follow from

$$b=\frac{L+U}{\sqrt2},\qquad a=\frac{U-L}{\sqrt2},$$

since then $a^\dagger b+b^\dagger a=U^\dagger U-L^\dagger L$. In L the photon and exciton amplitudes have opposite signs, in U equal signs. To rewrite $V$, use

$$a^\dagger b^\dagger=\tfrac12(U^{\dagger2}-L^{\dagger2}),\qquad b^2=\tfrac12(U^2+2UL+L^2).$$

In the product, $U^{\dagger2}L^2-L^{\dagger2}U^2$ cancels against its Hermitian conjugate. What remains is

$$V=\frac{\Omega}{8N}\left(L^{\dagger2}L^2-U^{\dagger2}U^2\right)-\frac{\Omega}{8N}\left[(U^{\dagger2}-L^{\dagger2})UL+\text{h.c.}\right].$$

The square bracket turns one polariton into the other kind and so connects levels $\Omega$ apart. It has no diagonal element and first contributes at order $1/N^2$. With $L^{\dagger2}L^2=n_L(n_L-1)$, first-order perturbation theory gives

$$E(n_L,n_U)=\frac\Omega2(n_U-n_L)+\frac{\Omega}{8N}\left[n_L(n_L-1)-n_U(n_U-1)\right]+O(N^{-2}).$$

For $n_L=2$, $n_U=0$ the shift is $\Omega/(4N)$, as found above.

"Shift per excitation" can mean two things. The line for adding one lower polariton to $n$ others moves by

$$\frac{\Omega}{8N}\left[(n+1)n-n(n-1)\right]=\frac{\Omega}{4N}\,n ,$$

which is $\Omega/(4N)$ for each polariton already present. The mean energy per polariton moves by $\Omega(n-1)/(8N)$, about half as much, because each pair is counted once. For upper polaritons both signs reverse.

The mirror image holds beyond the expansion. The operator $(-1)^{a^\dagger a}$ changes the sign of $a$ and hence of the whole resonant coupling. The levels at each $n$ are therefore symmetric about $n\omega_0$.

## The next order

At order $1/N^2$ a state of $n$ lower polaritons has two contributions. First, the bracket in $V$ contains $+\frac{\Omega}{8N}U^\dagger L^\dagger L^2$, whose matrix element is $\frac{\Omega}{8N}\sqrt n\,(n-1)$. The state reached lies higher by $\Omega$, so second-order perturbation theory gives

$$-\frac{\Omega}{64N^2}\,n(n-1)^2 .$$

Second, the next term of the root, with $(b^\dagger b)^2=b^\dagger b+b^{\dagger2}b^2$, is

$$V'=-\frac{\Omega}{16N^2}\left[a^\dagger b^\dagger b^2+a^\dagger b^{\dagger2}b^3+\text{h.c.}\right].$$

In the lower-polariton state the two written products have expectation values $-\frac14n(n-1)$ and $-\frac18n(n-1)(n-2)$. The conjugates double them, so

$$\langle V'\rangle=\frac{\Omega}{8N^2}\left[\frac{n(n-1)}4+\frac{n(n-1)(n-2)}8\right]=\frac{\Omega}{64N^2}\,n^2(n-1).$$

The sum is

$$\frac{\Omega}{64N^2}\,n(n-1)\left[n-(n-1)\right]=\frac{\Omega\,n(n-1)}{64N^2}.$$

For $n=2$ this is $\Omega/(32N^2)$, again the earlier result. The cubic parts cancel, and the correction is smaller than the leading shift by the factor $1/(8N)$.

## Large numbers: the classical limit

The matrix element $\frac{\Omega}{8N}\sqrt n(n-1)$ grows as $n^{3/2}/N$. It can reach the size of $\Omega$ while $n/N$ is still small, and the polariton number state is then a poor approximation to the eigenstate. A separate calculation is needed for $N\to\infty$ at fixed $\nu=n/N$.

Replace $a$ and $b$ by classical amplitudes. Let $x$ be the excited fraction of the emitters, so that $\nu-x$ is the photon number per emitter. With relative phase $\varphi$ the energy per emitter is

$$e=\Omega\cos\varphi\,\sqrt{f},\qquad f=(\nu-x)\,x\,(1-x).$$

The lower condensate has $\cos\varphi=-1$ and the largest $f$. The condition $f'=\nu-2(1+\nu)x+3x^2=0$ has the physical root

$$x=\frac{1+\nu-\sqrt{1-\nu+\nu^2}}3=\frac\nu2-\frac{\nu^2}8-\frac{\nu^3}{16}+\dots$$

Now $(\nu-x)x=\frac{\nu^2}4-\left(x-\frac\nu2\right)^2=\frac{\nu^2}4\left(1-\frac{\nu^2}{16}-\frac{\nu^3}{16}-\dots\right)$. Multiplication by $1-x$ gives

$$f=\frac{\nu^2}4\left(1-\frac\nu2+\frac{\nu^2}{16}+\frac{\nu^3}{32}+\dots\right)=\frac{\nu^2}4\left[\left(1-\frac\nu4\right)^2+\frac{\nu^3}{32}+\dots\right].$$

The root of the square bracket is $1-\frac\nu4+\frac{\nu^3}{64}+\dots$, so

$$e=\Omega\left(-\frac\nu2+\frac{\nu^2}8+0\cdot\nu^3-\frac{\nu^4}{128}+\dots\right).$$

The quadratic term is $\Omega n^2/(8N)$ in total energy, the large-$n$ form of the earlier result. The missing cubic term agrees with the cancellation found above. The line position is $de/d\nu$, and its shift is

$$\Omega\left(\frac\nu4-\frac{\nu^3}{32}+\dots\right).$$

The relative departure from the linear law is thus about $-\nu^2/8$. The exciton fraction of the condensate, $x/\nu=\frac12-\frac\nu8+\dots$, falls with filling: saturation makes the condensate more photon-like.

## Detuned cavity

For $\Delta\neq0$ set $W=\sqrt{\Delta^2+\Omega^2}$ and

$$b=sL+cU,\qquad a=-cL+sU,\qquad s^2=\frac12\left(1+\frac\Delta W\right),\qquad c^2=1-s^2,$$

with $s,c>0$, so that $sc=\Omega/(2W)$. The coefficient of $L^\dagger U$ in $H_2=\Delta a^\dagger a+\frac\Omega2(a^\dagger b+b^\dagger a)$ is

$$-\Delta sc+\frac\Omega2(s^2-c^2)=-\frac{\Delta\Omega}{2W}+\frac{\Omega\Delta}{2W}=0 .$$

The diagonal coefficients are $\Delta c^2-\Omega sc=(\Delta-W)/2$ for L and $\Delta s^2+\Omega sc=(\Delta+W)/2$ for U. The factors of $V$ become

$$a^\dagger b^\dagger=-cs\,L^{\dagger2}+(s^2-c^2)L^\dagger U^\dagger+sc\,U^{\dagger2},$$

$$b^2=s^2L^2+2sc\,LU+c^2U^2 .$$

Multiplying matching terms, doubling for the conjugate and using the prefactor $-\Omega/(4N)$ gives the first-order shift

$$K_Ln_L(n_L-1)+K_Un_U(n_U-1)+K_{LU}n_Ln_U,$$

$$K_L=\frac{\Omega cs^3}{2N},\qquad K_U=-\frac{\Omega sc^3}{2N},\qquad K_{LU}=-\frac{\Omega sc(s^2-c^2)}N=-\frac{\Omega^2\Delta}{2NW^2}.$$

The line shift per polariton of the same kind is $2K_L$ or $2K_U$. At resonance $cs^3=\frac14$, and $2K_L=\Omega/(4N)$ returns.

At fixed $\Omega$ the lower blueshift is largest where $(cs^3)^2=(1-p)p^3$ is largest, with $p=s^2$ the exciton fraction. The condition $3p^2-4p^3=0$ gives $p=\frac34$. Then $\Delta/W=\frac12$ and $\Delta=\Omega/\sqrt3\approx0.577\,\Omega$. Saturation needs excitons, but it acts through the coupling, which also needs a photon part.

A second limit is $\Delta\gg\Omega$, where L is almost an exciton. There $s\to1$, $c\to\Omega/(2\Delta)$ and $K_L\to\Omega^2/(4N\Delta)=g^2/\Delta$. Directly, $m$ excited emitters and no photon are lowered by virtual emission into the cavity:

$$-\frac{g^2m(N-m+1)}\Delta=-\frac{g^2N}\Delta\,m+\frac{g^2}\Delta\,m(m-1).$$

The last term is $K_Lm(m-1)$, as required.

## What a probe of the other branch sees

It is tempting to describe saturation as a reduced Rabi splitting that draws both lines inward. This is right for dark excitations. Let $|D\rangle$ contain $m$ excited emitters and satisfy $S_-|D\rangle=0$. Since $[S_-,S_+]=-2S_z$,

$$S_-S_+|D\rangle=-2S_z|D\rangle=(N-2m)|D\rangle .$$

One more excitation therefore couples $a^\dagger|D\rangle$ and $S_+|D\rangle$ with strength $g\sqrt{N-2m}$. The splitting is $\Omega\sqrt{1-2m/N}$, and each line moves inward by

$$\frac\Omega2\left(1-\sqrt{1-\frac{2m}N}\right)\approx\frac{\Omega m}{2N}.$$

A resonant condensate of $n$ lower polaritons contains about $n/2$ excitons. Setting $m=n/2$ reproduces the lower shift $\Omega n/(4N)$, but it would also predict an equal redshift of an upper-polariton probe. Yet $K_{LU}=0$ at resonance. In the coefficient $s^2-c^2$ of $L^\dagger U^\dagger$, one part has U supplying the photon and L the exciton, and the other has the roles exchanged. The two cancel.

The first shift of the upper probe is of order $1/N^2$. Take the state with $n_L=n$, $n_U=1$. The bracket in $V$ leads to two states:

- One L becomes U, energy higher by $\Omega$. The matrix element is $-\frac{\Omega}{8N}\sqrt{2n}\,[1-(n-1)]$.
- The U becomes L, energy lower by $\Omega$. The matrix element is $+\frac{\Omega}{8N}\,n\sqrt{n+1}$.

Together they contribute $\frac{\Omega}{64N^2}\left[-2n(n-2)^2+n^2(n+1)\right]$.

For $\langle V'\rangle$, the product $a^\dagger b^\dagger b^2$ has expectation value $-\frac14n(n-1)$. The diagonal part of $a^\dagger b^{\dagger2}b^3$ is

$$\tfrac18\left(U^{\dagger3}U^3+3U^{\dagger2}L^\dagger U^2L-3U^\dagger L^{\dagger2}UL^2-L^{\dagger3}L^3\right),$$

with expectation value $-\frac18\left[3n(n-1)+n(n-1)(n-2)\right]=-\frac18n(n-1)(n+1)$. Hence $\langle V'\rangle=\frac{\Omega}{64N^2}n(n-1)(n+3)$. The total is

$$\frac{\Omega n}{64N^2}\left[-2(n-2)^2+n(n+1)+(n-1)(n+3)\right]=\frac{11\,\Omega\,n(n-1)}{64N^2}.$$

Subtracting the condensate's own correction, $\Omega n(n-1)/(64N^2)$, leaves the probe shift

$$\frac{5\,\Omega\,n(n-1)}{32N^2},$$

a small blueshift where the reduced-splitting picture predicts a larger redshift.

## Numbers

Take round model parameters in electronvolts, the natural unit for cavity spectra: $\omega_0=\omega_c=2.0$ eV, $\Omega=0.2$ eV, $N=10^5$. The single-emitter coupling is $g=\Omega/(2\sqrt N)=0.316$ meV, and the one-excitation lines lie at 1.90 and 2.10 eV. The shift per polariton is

$$\frac{\Omega}{4N}=\frac{0.2\ \text{eV}}{4\times10^5}=0.500\ \mu\text{eV}=1.84\times10^{-8}\ \text{hartree}.$$

For comparison without expansion, the symmetric-sector Hamiltonian is a tridiagonal matrix in $m$. Its diagonal is $\Delta(n-m)$ and its couplings are $g\sqrt{(n-m)(m+1)(N-m)}$. Its lowest eigenvalues, found numerically for $n$ and $n+1$ excitations, give these line shifts in meV:

| $n$ | linear law | L line | U probe |
|---|---|---|---|
| 1000 | 0.50000 | 0.49999 | 0.00314 |
| 10000 | 5.000 | 4.993 | 0.333 |

At $n/N=0.1$ the L shift is 0.13 % below the linear law, relative to that law. The classical estimate $\nu^2/8$ gives 0.125 %. The mean energy shift per polariton is 2.498 meV, half the line shift to within 0.1 %.

Within the rotating-wave model, the U probe moves to the blue. For $n=1000$ the formula gives $5(0.2\ \text{eV})(1000)(999)/(32\times10^{10})=0.00312$ meV, close to the table. For $n=10000$ it gives 0.312 meV, about 6 % below the numerical value, so higher orders in $n/N$ are visible there. By contrast, 1000 dark excitations move both lines inward by $100\,(1-\sqrt{0.98})=1.005$ meV, twice the L shift caused by 1000 lower polaritons.

For $\Delta=+0.1$ eV, $W=\sqrt{0.01+0.04}=0.2236$ eV and the lower polariton is 72 % exciton. Then $2K_L=0.647$, $2K_U=-0.247$ and $K_{LU}=-0.400$ μeV. For $\Delta=-0.1$ eV the exciton fraction is 28 %, and the values are $0.247$, $-0.647$ and $+0.400$ μeV. The more exciton-like branch has the larger self-shift, and the cross-shift changes sign with the detuning.

These shifts describe saturation in this model. The linear law requires $n\ll N$. The rotating-wave form requires $\Omega\ll\omega_0$. Here the ratio is 0.1, and terms beyond the rotating-wave form change the self-shifts at resonance by 7 to 13 %. The direction depends on how the model is completed: counter-rotating terms alone raise the L shift by 8 %, while the dipole form with its $P^2$ term lowers it by 7 %. The U probe is more delicate, because its shift has no part of order $1/N$ in the rotating-wave model. Counter-rotating terms restore such a part, close to $\Omega^2/(8N\omega_0)$ in size per lower polariton. For $n=1000$ its size is about 0.025 meV, more than the 0.003 meV in the table. Without the diamagnetic $A^2$ term it is a blueshift. Including that term at the same bare $\omega_c$ makes it a redshift, because the term raises the cavity frequency and so detunes the cavity. Retuning the cavity to resonance restores the blueshift. The U-probe column therefore describes the rotating-wave model, not a prediction for a measured line. The absence of a redshift as large as 0.5 meV, which the reduced-splitting picture would give, is not affected. In a real sample, direct exciton interactions would add their own shift, and a dark population would add the inward shift derived above.
